**Boxcar rate window: peak position, height and width**

**Statement**

A junction holds one trap level whose capacitance transient after a filling pulse is

C(t) = C∞ + δC exp(−et),  t > 0,

where e is the emission rate and t runs from the end of the pulse. The boxcar signal is the difference of two samples,

S = C(t₁) − C(t₂),  0 < t₁ < t₂,  r = t₂/t₁.

During a temperature scan at fixed t₁ and t₂ the following results hold.

(1) Rate window. |S| has a single maximum, at the temperature T_m where the emission rate equals

e_m = ln r/(t₂ − t₁).

(2) Peak height. At that temperature

S_m = δC h(r),  h(r) = (r − 1) r^(−r/(r−1)).

(3) Peak temperature. For e = A T² exp(−E/kT),

T_m = E/[2k W(z)],  z = (E/2k) √(A/e_m),

where W is the principal branch of the Lambert function, defined by W exp(W) = z.

(4) Peak width. To first order in the relative width, the full width at half height is

ΔT/T_m = w(r)/(2 + E/kT_m),

where w(r) is the natural logarithm of the ratio of the two emission rates at half height. As r → 1, w(r) → 2.446. For r = 2, w(2) = 2.496.

**Premises and sign convention**

The junction is one-sided, with uniformly doped n-type material on the lightly doped side, and is held at a fixed reverse bias. The trap exchanges electrons with the conduction band. Every pulse fills it to the same degree, and recapture during emission is left out. The samples are instantaneous. The amplitude δC is taken as independent of temperature, while C∞ may vary with temperature.

The exponential form follows from these premises for a dilute trap. Let N be the net positive space-charge density after all trapped electrons have left, and n(t) = n₀ exp(−et) the density of electrons still trapped. The net density is then N − n. In the depletion approximation, with the trapped electrons spread over the whole depletion region and a fixed total band bending, the capacitance is proportional to the square root of the net density:

C = C∞ √(1 − n/N).

The derivative of √(1 − u) at u = 0 is −1/2. To first order in n₀/N, therefore,

C(t) = C∞ − C∞ (n₀/2N) exp(−et),

which gives δC = −C∞ n₀/(2N). Thus δC is negative, the capacitance rises with time, and S is negative. The word "height" refers to the magnitude |S|.

The emission law follows from detailed balance. The rate is proportional to σ v N_c exp(−E/kT), where σ is the capture cross-section, v the thermal speed and N_c the effective density of states of the conduction band. For a constant σ and a parabolic band of constant effective mass, v varies as T^(1/2) and N_c as T^(3/2), so the product varies as T². The constant A > 0 contains σ and the temperature-independent degeneracy and entropy factors. The activation energy E > 0 is constant.

**Proof of the rate window**

Subtracting the two samples removes C∞:

S = δC [exp(−et₁) − exp(−et₂)].

With x = et₁ this becomes S = δC g(x), where

g(x) = exp(−x) − exp(−rx).

Since r > 1, g is positive for x > 0. Its derivative is

g′(x) = −exp(−x) + r exp(−rx) = exp(−x) {r exp[−(r − 1)x] − 1}.

The factor in braces falls steadily with x. It starts at r − 1 > 0, tends to −1, and vanishes at

x_m = ln r/(r − 1).

Hence g rises up to x_m and falls beyond it, so x_m is the single maximum. Dividing by t₁ and using t₁(r − 1) = t₂ − t₁ gives e_m = ln r/(t₂ − t₁).

It remains to pass from rate to temperature. From ln e = ln A + 2 ln T − E/kT,

d ln e/d ln T = 2 + E/kT > 0.

The rate therefore increases steadily with temperature, from zero towards infinity, and passes e_m once. Since δC does not depend on temperature, the maximum in e is also the maximum in T. This proves (1).

**Proof of the peak height**

At the maximum,

exp(−x_m) = r^(−1/(r−1)),  exp(−r x_m) = r^(−r/(r−1)).

The exponents differ by one, because r/(r − 1) − 1/(r − 1) = 1. The first term is thus r times the second, and

g(x_m) = r · r^(−r/(r−1)) − r^(−r/(r−1)) = (r − 1) r^(−r/(r−1)) = h(r).

This proves (2). The height depends on the ratio of the sampling times and not on their absolute values, so scaling both times together moves the peak in temperature without changing its height.

The logarithmic derivative of the height is

d ln h/dr = ln r/(r − 1)² > 0,

so a larger ratio gives a larger signal. As r → 1, h/(r − 1) tends to exp(−1), and the signal vanishes in proportion to r − 1. As r → ∞, the form h = (1 − 1/r) r^(−1/(r−1)) shows that h tends to 1.

**Proof of the peak temperature**

Set u = E/(2kT). The condition A T² exp(−E/kT) = e_m becomes

A (E/2k)² u⁻² exp(−2u) = e_m.

Taking the positive square root and rearranging gives

u exp(u) = (E/2k) √(A/e_m) = z.

Hence u = W(z) and T_m = E/[2k W(z)], which is (3).

**Proof of the width**

The function g rises from 0 to h(r) and then falls back towards 0. The equation g(x) = h(r)/2 therefore has one root x₋ below x_m and one root x₊ above it. Since x is proportional to e,

w(r) = ln(x₊/x₋) = ln(e₊/e₋).

Let T₋ and T₊ be the corresponding temperatures. The mean value theorem, applied to ln e as a function of ln T, gives

w(r) = (2 + E/kT*) ln(T₊/T₋)

for some T* between T₋ and T₊. Applied to ln T as a function of T, it gives

ln(T₊/T₋) = (T₊ − T₋)/T**

for some T** in the same interval. Together,

(T₊ − T₋)/T** = w(r)/(2 + E/kT*).

The peak temperature T_m also lies between T₋ and T₊. Replacing T* and T** by T_m changes each side by a factor between T₋/T₊ and T₊/T₋, which tends to 1 as the relative width tends to zero. This gives the first-order formula in (4).

*Limit r → 1.* Write r = 1 + ε. Then

g(x)/ε = exp(−x) [1 − exp(−εx)]/ε → x exp(−x),

while h/ε → exp(−1). The half-height condition becomes

x exp(−x) = exp(−1)/2,

with roots x₋ = 0.2320 and x₊ = 2.678. The limiting function crosses half its maximum at these points with non-zero slope. For small ε, the difference between g and h/2 therefore changes sign close to each point, and the roots for finite ε converge to them. Equating x exp(−x) at the two roots gives ln(x₊/x₋) = x₊ − x₋, so w → 2.446.

*Ratio r = 2.* Here h = 1/4. With y = exp(−x) the half-height condition is y − y² = 1/8, whose solutions are y = (2 ± √2)/4. Therefore

w(2) = ln{ln[(2 − √2)/4]/ln[(2 + √2)/4]} = 2.496.

**Two overlapping levels**

Let two dilute traps a and b emit independently, with amplitudes of the same sign. To first order in the trap densities their transients add:

S = δC_a g(e_a t₁) + δC_b g(e_b t₁).

Let both have the same A, and let E_b > E_a. At every temperature e_b is then smaller than e_a, so trap b reaches e_m at a higher temperature: T_b > T_a. At T_a the ratio of the rates is

q = e_b/e_m = exp[−(E_b − E_a)/kT_a].

The fraction of its own peak height that trap b contributes at T_a is f = g(q x_m)/h(r). For r = 2, x_m = ln 2 and

f = 4 (2^(−q) − 2^(−2q)).

Dividing the signal at T_a by h(r), as for a single level, gives the apparent amplitude

δC_app = δC_a + f δC_b.

The maximum of the summed |S| lies strictly between T_a and T_b. Below T_a both contributions rise with temperature, and above T_b both fall. At T_a the first has zero slope while the second rises; at T_b the second has zero slope while the first falls.

**Numerical illustration: divacancy and vacancy–phosphorus peaks in silicon**

Consider a model n-type silicon junction in which level a stands for the divacancy and level b for the vacancy–phosphorus pair. The assumed activation energies are E_a = 0.42 eV and E_b = 0.44 eV, with a common assumed prefactor A = 10⁷ s⁻¹ K⁻². The assumed amplitudes are δC_a = −0.4 pF and δC_b = −0.2 pF. The samples are taken at t₁ = 5 ms and t₂ = 10 ms, so r = 2.

The rate window is e_m = ln 2/(t₂ − t₁) = 138.6 s⁻¹. The Lambert formula then gives these values for each level alone:

| Level | T_m (K) | E/kT_m | ΔT from (4) (K) | S_m (pF) |
|---|---|---|---|---|
| a, divacancy | 221.7 | 22.0 | 23.1 | −0.100 |
| b, vacancy–phosphorus | 231.3 | 22.1 | 24.0 | −0.0500 |

For level a, solving directly for the two half-height temperatures gives 208.8 K and 231.5 K, a width of 22.7 K.

The peaks are 9.7 K apart, less than either width. At T_a the rate ratio is q = 0.351, and level b contributes the fraction f = 0.677 of its own peak height, more than half. The summed signal there is −0.134 pF. Read as a single level, it gives δC_app = −0.535 pF and overstates the magnitude of the divacancy amplitude by 33.9 percent.

The summed signal has its largest magnitude, 0.136 pF, at 223.7 K, between the two single-level peaks. In this model, dividing the merged height by h(2) = 1/4 therefore gives neither amplitude: it yields −0.545 pF, larger in magnitude than either δC_a or δC_b.